# Parallel-spin electrons: a jump in the second derivative where they meet

Two electrons with parallel spins have a wave function that changes sign when their positions are exchanged. In terms of $\mathbf r=\mathbf r_1-\mathbf r_2$ and $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$, exchange sends $\mathbf r\to-\mathbf r$ at fixed $\mathbf R$, so $\psi$ is odd in $\mathbf r$, vanishes at $\mathbf r=0$, and starts as $\mathbf w\cdot\mathbf r$ with some vector $\mathbf w$. A second-order term must be odd as well, and a quadratic polynomial is even. A term driven by the repulsion $1/r$, with $r=|\mathbf r|$, is linear in $\mathbf w$ and knows no other direction, so it is $\mathbf w\cdot\mathbf r$ times a function of $r$. The electron mass, the charge and $\hbar$ supply one length, the bohr, which is 1 in the Hartree atomic units used throughout. The form is therefore
$$\psi=(\mathbf w\cdot\mathbf r)(1+c\,r)+\dots$$
with a pure number $c$. The belief that parallel-spin electrons have no cusp, because $\psi$ vanishes where they meet, amounts to $c=0$. Part of it is right. Kato's condition says that the spherical average $\bar\psi(r)$ obeys $\bar\psi'(0)=\psi(0)/2$, and for an odd function both sides are zero. That condition is empty here, and it does not decide $c$.

## A counter-example: the triplet state of Hooke's atom

Take two electrons in a harmonic well,
$$H=\sum_{i=1,2}\left(-\tfrac12\nabla_i^2+\tfrac12\omega^2r_i^2\right)+\frac1r .$$
The chain rule gives $\nabla_1=\nabla_r+\tfrac12\nabla_R$ and $\nabla_2=-\nabla_r+\tfrac12\nabla_R$. In the sum of squares the cross terms cancel, so $-\tfrac12(\nabla_1^2+\nabla_2^2)=-\nabla_r^2-\tfrac14\nabla_R^2$. From $\mathbf r_{1,2}=\mathbf R\pm\mathbf r/2$ follows $r_1^2+r_2^2=2R^2+r^2/2$. Hence
$$H=\left[-\tfrac14\nabla_R^2+\omega^2R^2\right]+\left[-\nabla_r^2+\tfrac14\omega^2r^2+\frac1r\right].$$
Since $\nabla_R^2e^{-\omega R^2}=(4\omega^2R^2-6\omega)e^{-\omega R^2}$, the first bracket has the eigenfunction $e^{-\omega R^2}$ with energy $3\omega/2$.

For the second bracket try $S_l(\mathbf r)F(r)$, where $S_l$ is a solid harmonic: a homogeneous polynomial of degree $l$ with $\nabla^2S_l=0$, such as $S_0=1$ or $S_1=z$. With $\mathbf n=\mathbf r/r$, homogeneity gives $\mathbf n\cdot\nabla S_l=lS_l/r$, and $\nabla^2F=F''+2F'/r$. The product rule then yields
$$\nabla^2(S_lF)=S_l\nabla^2F+2F'\,\mathbf n\cdot\nabla S_l=S_l\left[F''+\frac{2l+2}{r}F'\right].\tag{1}$$
Put $F=g\,e^{-\omega r^2/4}$. Then $F'=(g'-\tfrac12\omega rg)e^{-\omega r^2/4}$ and $F''=(g''-\omega rg'-\tfrac12\omega g+\tfrac14\omega^2r^2g)e^{-\omega r^2/4}$. The last term of $F''$ cancels the well, and the eigenvalue equation with eigenvalue $\varepsilon$ becomes
$$-g''-\frac{2l+2}{r}g'+\omega rg'+\omega\left(l+\tfrac32\right)g+\frac gr=\varepsilon g .$$
Insert $g=1+ar$ and collect powers of $r$. The power $r^{-1}$ gives $-(2l+2)a+1=0$. The power $r^0$ gives $\omega(l+\tfrac32)+a=\varepsilon$. The power $r^1$ gives $\omega a+\omega(l+\tfrac32)a=\varepsilon a$, so $\varepsilon=\omega(l+\tfrac52)$, and the $r^0$ equation then requires $\omega=a=1/(2l+2)$.

For $l=1$ this is $\omega=a=1/4$ and $\varepsilon=7/8$, and the exact state is
$$\Psi=N_{\rm cm}e^{-\omega R^2}\;N_{\rm rel}\,z\left(1+\frac r4\right)e^{-r^2/16},$$
where $z=z_1-z_2$. It is odd in $\mathbf r$, as parallel spins require. The energy is $0.875+0.375=1.25$ hartree, or $34.0142$ eV for this model.

The Jacobian from $(\mathbf r_1,\mathbf r_2)$ to $(\mathbf R,\mathbf r)$ has modulus $|\tfrac12(-1)-\tfrac12(1)|=1$ for each Cartesian axis, so the factors are normalized separately. The Gaussian integral $\int e^{-2\omega R^2}d^3R=(\pi/2\omega)^{3/2}$ gives $N_{\rm cm}=(2\omega/\pi)^{3/4}=0.2519794$ bohr$^{-3/2}$. For the relative factor, $\int n_z^2\,d\Omega=4\pi/3$, and the substitution $t=r^2/8$ gives $I_k=\int_0^\infty r^ke^{-r^2/8}dr=\tfrac12 8^{(k+1)/2}\,\Gamma\!\left(\tfrac{k+1}2\right)$, so $I_4=48\sqrt{2\pi}$, $I_5=512$ and $I_6=960\sqrt{2\pi}$. With $(1+r/4)^2=1+r/2+r^2/16$ the radial integral is $I_4+I_5/2+I_6/16=108\sqrt{2\pi}+256=526.71585$, and $N_{\rm rel}=[(4\pi/3)(526.71585)]^{-1/2}=0.0212896$ bohr$^{-5/2}$.

Fix electron 2 at $(1,0,0.5)$ bohr and move electron 1 through it along the $z$ axis, $\mathbf r_1=\mathbf r_2+t\hat{\mathbf z}$. At $t=0$, $\omega R^2=5/16$, and $\mathbf w$ points along $z$ with
$$w=0.2519794\times0.7316156\times0.0212896=3.92478\times10^{-3}\ \text{bohr}^{-4}.$$
On the line $z=t$, $r=|t|$ and $R^2=r_2^2+Zt+t^2/4$, with $Z=0.5$ the height of electron 2. Expanding the exponentials,
$$\Psi=w\left[t+\tfrac14t|t|-\omega Zt^2+O(t^3)\right].$$
The first derivative is $w[1+\tfrac12|t|-2\omega Zt+\dots]$. It equals $w$ from both sides, so $\Psi$ has no kink. The second derivative is $w[\tfrac12\operatorname{sgn}t-2\omega Z+O(t)]$. The smooth part is $-2\omega Zw=-9.81196\times10^{-4}$ bohr$^{-5}$, and adding $\pm w/2$ gives
$$\partial_{z_1}^2\Psi\big|_{0^+}=+9.81196\times10^{-4},\qquad \partial_{z_1}^2\Psi\big|_{0^-}=-2.94359\times10^{-3}\ \text{bohr}^{-5}.$$
The jump is $3.92478\times10^{-3}$ bohr$^{-5}$, which is $w$ times one inverse bohr. This exact parallel-spin eigenfunction vanishes at coalescence and yet has no second derivative there, so $c=0$ cannot hold in general.

## The general statement

Let $\psi$ be an exact bound eigenfunction of the nonrelativistic Coulomb Hamiltonian, with the spins of electrons 1 and 2 set equal, so that $\psi$ is odd in $\mathbf r$. Let $\mathbf R$ lie away from all nuclei and all other electrons. Assume that near $\mathbf r=0$ the function is bounded and has an expansion in terms homogeneous in $\mathbf r$, which may be differentiated term by term in every coordinate. This regularity is assumed and not proved here. Then
$$\psi=(\mathbf w\cdot\mathbf r)\left(1+\frac r4\right)+O(r^3),\tag{2}$$
where $\mathbf w=\nabla_r\psi|_{\mathbf r=0}$ depends on $\mathbf R$ and the other coordinates. The function and its gradient are continuous at $\mathbf r=0$. If $\mathbf w\neq0$, the second derivatives are bounded, but their limit depends on the direction of approach.

**The equation by degrees.** Write the Schrödinger equation as
$$-\nabla_r^2\psi+\frac\psi r=\left(E-V_{\rm rest}+\tfrac14\nabla_R^2+\tfrac12\sum_{k>2}\nabla_k^2\right)\psi ,\tag{3}$$
where $V_{\rm rest}$ holds every other potential term and is smooth in $\mathbf r$ at such an $\mathbf R$. The operator on the right does not lower the degree in $\mathbf r$, while $1/r$ lowers it by one and $\nabla_r^2$ by two. This is why $E$ and the other charges cannot enter $c$.

Any term of degree $s$ is $r^sf(\mathbf n)$, and $f$ can be expanded in spherical harmonics $Y_l=S_l/r^l$. Equation (1) with $F=r^{s-l}$ gives the factor $(s-l)(s-l-1)+(2l+2)(s-l)=(s-l)(s+l+1)$, that is
$$\nabla^2(r^sY_l)=\left[s(s+1)-l(l+1)\right]r^{s-2}Y_l .\tag{4}$$
Let $s$ be the lowest degree in $\psi$. Only the Laplacian reaches degree $s-2$ in (3), so the lowest term is annihilated by $\nabla^2$, and (4) forces $s=l$ or $s=-l-1$. The second choice is unbounded. Oddness requires odd $l$, because $Y_l(-\mathbf n)=(-1)^lY_l(\mathbf n)$. The lowest possible term is $\psi_1=\mathbf w\cdot\mathbf r$. A term of degree strictly between 1 and 2 would also have to be annihilated by $\nabla^2$, since nothing else in (3) has its lowered degree, and (4) forbids this for non-integer $s$. The same step applied once more excludes degrees between 2 and 3.

The right side of (3) is $O(r)$, so the terms of degree zero give
$$\nabla^2\psi_2=\frac{\psi_1}{r}=\mathbf w\cdot\mathbf n .\tag{5}$$
Equation (1) with $F=r$ gives $\nabla^2(rS_l)=(2l+2)S_l/r$, so $\nabla^2[r\,\mathbf w\cdot\mathbf r]=4\,\mathbf w\cdot\mathbf n$ and $\psi_2=\tfrac14r\,\mathbf w\cdot\mathbf r$ solves (5). Two solutions differ by a harmonic function of degree 2. By (4) its factor $6-l(l+1)$ vanishes only for $l=2$, which is even and forbidden. The solution is unique, and (2) holds with $c=1/4$. The kinetic energy of $\psi_2$ cancels the term $\psi_1/r$, which does not go to zero even though $\psi$ does. The sign is positive because repulsion favours larger separation. For a repulsion $q/r$ the right side of (5) is multiplied by $q$, so $c=q/4$, and the term disappears at $q=0$.

**The derivatives.** Use $\partial_ir=n_i$ and $\partial_jn_i=(\delta_{ij}-n_in_j)/r$. The gradient is $\partial_i\psi_2=\tfrac14[n_i\,\mathbf w\cdot\mathbf r+rw_i]$, which is $O(r)$, so $\nabla\psi\to\mathbf w$ from every direction. Differentiating again,
$$\partial_i\partial_j\psi_2=\tfrac14\left[(\delta_{ij}-n_in_j)\,\mathbf w\cdot\mathbf n+n_iw_j+n_jw_i\right].\tag{6}$$
The trace is $\tfrac14(3-1+1+1)\,\mathbf w\cdot\mathbf n$, in agreement with (5). Expression (6) does not depend on $r$, so it is bounded, and it is odd in $\mathbf n$, so its limits on opposite sides have opposite signs. Contracting with a unit vector $\mathbf e$ twice at $\mathbf n=\pm\mathbf e$ gives $\pm\tfrac12\mathbf w\cdot\mathbf e$: on a line along $\mathbf e$ the second derivative jumps by $\mathbf w\cdot\mathbf e$, which is nonzero for some $\mathbf e$ whenever $\mathbf w\ne0$. Higher terms contribute $O(r)$. For derivatives with respect to $\mathbf r_1$, the operator $\nabla_r+\tfrac12\nabla_R$ applied twice to $\mathbf w(\mathbf R)\cdot\mathbf r$ adds $\tfrac12(\partial_{R_i}w_j+\partial_{R_j}w_i)+O(r)$, which is independent of $\mathbf n$ and leaves the jump unchanged. This completes the proof.

For $\mathbf w$ along $z$, (6) gives $\partial_z^2\psi_2=\tfrac14w(3n_z-n_z^3)$. In the example $w\propto e^{-\omega R^2}$, so the added term is $\partial_Zw=-2\omega Zw=-w/4$. At $45^\circ$ from the $z$ axis the sum is $\left[5/(8\sqrt2)-1/4\right]w=0.191942\,w$. Numerical differentiation of $\Psi$ at $0^\circ,45^\circ,90^\circ,135^\circ,180^\circ$ gives $0.250000$, $0.191942$, $-0.250000$, $-0.691942$, $-0.750000$ in units of $w$ per bohr, in agreement with the formula.

**Where the statement changes or fails.** If $\mathbf w$ vanishes for all nearby $\mathbf R$ and other coordinates, and the leading term is $S_l$ with $l=3,5,\dots$, the right side of (3) is $O(r^l)$, the terms of degree $l-1$ read $\nabla^2\psi_{l+1}=S_l/r$, and the factor is $1+r/(2l+2)$. Uniqueness holds as before, since the harmonic functions of degree $l+1$ have the wrong parity. The function $rS_l$ is odd and of even degree, so it is no polynomial, and its derivatives of order $l+1$, which depend on $\mathbf n$ alone, cannot all be constant. The discontinuity moves to that order. The case $l=0$ is Kato's factor $1+r/2$, with its kink in $\psi$ itself. The proof fails when $\mathbf R$ sits on a nucleus or on a third electron, where $V_{\rm rest}$ is singular, and when the Hamiltonian has terms more singular than $1/r$. It does not apply to approximate functions: a Slater determinant of smooth orbitals is smooth in $\mathbf r$ and has $c=0$.

The coefficient does not depend on the solvable value of $\omega$. A finite-difference diagonalization of the relative Hamiltonian, with $F'(0)/F(0)$ read from a fit and not imposed, gives $0.25000$ bohr$^{-1}$ for $l=1$ at both $\omega=0.25$ and $\omega=1$, $0.50000$ for $l=0$, and $0.12500$ for $l=3$. For $l=1$ it gives $0.50000$ at $q=2$ and $0.00000$ at $q=0$. Each was tested against $q/(2l+2)$ to $10^{-4}$ bohr$^{-1}$.

## The local energy

Take a trial function $\Phi(1+cr)$ with $\Phi$ smooth and odd, $\Phi=\mathbf v\cdot\mathbf r+O(r^3)$. The terms of degree zero in $H[\Phi(1+cr)]$ are $-4c\,\mathbf v\cdot\mathbf n$ from the Laplacian and $+\mathbf v\cdot\mathbf n$ from the repulsion, and the function itself is $r\,\mathbf v\cdot\mathbf n\,[1+O(r)]$. For $\mathbf v\cdot\mathbf n\neq0$ the local energy, $H$ applied to the function and divided by the function, is
$$E_L=\frac{1-4c}{r}+O(1).$$
As a non-separable case, take nuclear charge 2 and $\Phi=\phi(r_1)\chi(r_2)-\chi(r_1)\phi(r_2)$ with the round-parameter orbitals $\phi=e^{-2\rho}$ and $\chi=(1-\rho)e^{-\rho/2}$, $\rho$ being the distance from the nucleus. Since $r_{1,2}\approx R\pm\tfrac12\hat{\mathbf R}\cdot\mathbf r$, one finds $\mathbf v=(\phi'\chi-\phi\chi')\hat{\mathbf R}$, and $\phi'\chi-\phi\chi'=[-2(1-R)+1+\tfrac12(1-R)]e^{-5R/2}=\tfrac12(3R-1)e^{-5R/2}$. At $\mathbf R=(0.3,0.4,1.2)$ bohr and $\mathbf n=(1,2,2)/3$ neither this factor nor $\hat{\mathbf R}\cdot\mathbf n$ vanishes.

| $c$ | $E_L$ at $r=0.1$ | $r=0.01$ | $r=0.001$ |
|---|---|---|---|
| 0 | 7.035 | 97.034 | 997.034 |
| 1/4 | −2.734 | −2.718 | −2.716 |
| 1/2 | −12.038 | −101.973 | −1001.966 |

Energies are in hartree and $r$ in bohr. At $r=10^{-6}$ the product $rE_L$ is $1.00000$, $0.00000$ and $-1.00000$, as $1-4c$ requires. The factor $1+r/2$, correct for $l=0$, overshoots by as much as the bare determinant falls short. The finite value at $c=1/4$ is a local property of this trial function and is not an eigenvalue.

## Convergence in a smooth basis

The following is a scaling estimate, not a proof. A basis of smooth functions that resolves lengths down to $1/K$ misses the term $rS_l$ inside a ball of radius about $1/K$. The missing gradient is of size $r^l$, its square integrated over the ball scales as $K^{-2l}K^{-3}$, and the variational energy error should go as $K^{-(2l+3)}$. For the relative motion of Hooke's atom take the first $N$ oscillator functions, $S_l$ times a polynomial in $r^2$ times $e^{-\omega r^2/4}$. The highest has energy close to $2\omega N$, all of it kinetic near the origin, so $K^2\propto N$ and $\Delta\varepsilon\propto N^{-(l+3/2)}$.

Measured from the exact $\varepsilon=7/8$, the errors for $l=1$, $\omega=1/4$ are $9.929\times10^{-9}$ hartree at $N=200$ and $1.742\times10^{-9}$ hartree at $N=400$, so the exponent is $\log_2(9.929/1.742)=2.511$. For $l=0$, $\omega=1/2$, measured from the exact $\varepsilon=5/4$, they are $4.612\times10^{-6}$ and $1.613\times10^{-6}$ hartree, with exponent $\log_2(4.612/1.613)=1.516$. Both were tested against $5/2$ and $3/2$ to within $0.05$. That the small excess comes from corrections at finite $N$ is a conjecture. In this model the parallel-spin term costs little energy, $1.964\times10^{-5}$ hartree at $N=10$, but it limits the convergence to a power law, one power of $N$ faster than for $l=0$.

The program and its output below contain the computations quoted above.

## Numerical output

Only the program's output is given here, without the listing.

```
symbolic cusp coefficient, l=0: 0.500000 1/bohr
symbolic cusp coefficient, l=1: 0.250000 1/bohr
symbolic cusp coefficient, l=2: 0.166667 1/bohr
symbolic cusp coefficient, l=3: 0.125000 1/bohr
grid l=0 omega=0.5 q=1: eps=1.250000 hartree, cusp=0.50000 1/bohr
grid l=0 omega=1.0 q=1: eps=2.230121 hartree, cusp=0.50000 1/bohr
grid l=1 omega=0.25 q=1: eps=0.875000 hartree, cusp=0.25000 1/bohr
grid l=1 omega=1.0 q=1: eps=3.015077 hartree, cusp=0.25000 1/bohr
grid l=3 omega=1.0 q=1: eps=4.860638 hartree, cusp=0.12500 1/bohr
grid l=1 omega=0.25 q=2: eps=1.099200 hartree, cusp=0.50000 1/bohr
grid l=1 omega=0.25 q=0: eps=0.625000 hartree, cusp=0.00000 1/bohr
Hooke triplet omega = 0.25 hartree
centre-of-mass energy 3 omega/2 = 0.375000 hartree
total energy H psi/psi = 1.250000 hartree = 34.0142 eV
radial norm integral = 526.71585 bohr^5
N_rel = 0.0212896 bohr^-5/2, N_cm = 0.2519794 bohr^-3/2
electron 2 at [1.0, 0.0, 0.5] bohr, exp(-omega R^2) = 0.7316156
w (along z) = 3.924782e-03 bohr^-4
dPsi/dz1 from above, below = 3.924782e-03, 3.924782e-03 bohr^-4
smooth part -2 omega Z w = -9.811956e-04 bohr^-5
d2Psi/dz1^2 from above, below = 9.811956e-04, -2.943587e-03 bohr^-5
jump = 3.924782e-03 bohr^-5, jump/w = 1.000000 1/bohr
approach at 0 deg from z: (d2Psi/dz1^2)/w = 0.250000 1/bohr
approach at 45 deg from z: (d2Psi/dz1^2)/w = 0.191942 1/bohr
approach at 90 deg from z: (d2Psi/dz1^2)/w = -0.250000 1/bohr
approach at 135 deg from z: (d2Psi/dz1^2)/w = -0.691942 1/bohr
approach at 180 deg from z: (d2Psi/dz1^2)/w = -0.750000 1/bohr
trial function Z=2: R = [0.3, 0.4, 1.2] bohr, n = [0.3333, 0.6667, 0.6667]
c=0.00: E_L at r12=0.1, 0.01, 0.001 bohr = 7.0353, 97.0344, 997.0344 hartree
c=0.00: r12*E_L at r12=1e-6 bohr = 1.00000 hartree*bohr
c=0.25: E_L at r12=0.1, 0.01, 0.001 bohr = -2.7342, -2.7176, -2.7158 hartree
c=0.25: r12*E_L at r12=1e-6 bohr = 0.00000 hartree*bohr
c=0.50: E_L at r12=0.1, 0.01, 0.001 bohr = -12.0385, -101.9734, -1001.9664 hartree
c=0.50: r12*E_L at r12=1e-6 bohr = -1.00000 hartree*bohr
basis l=0 omega=0.5: error N=10,50,200,400 = 4.887e-04, 3.845e-05, 4.612e-06, 1.613e-06 hartree
basis l=0: exponent from N=200 to 400 = 1.516
basis l=1 omega=0.25: error N=10,50,200,400 = 1.964e-05, 3.264e-07, 9.929e-09, 1.742e-09 hartree
basis l=1: exponent from N=200 to 400 = 2.511
verified
```
